**Appendix: Stored charge, forward drop and the optimum lifetime of a silicon power rectifier**

**1. Model and conventions**

A p-i-n diode has a drift layer of width W between a p emitter at x = −W/2 and an n emitter at x = +W/2. Forward current density J flows in the +x direction and is counted positive. All charges and powers are per unit area, and q is the positive elementary charge.

In forward conduction the drift layer holds a neutral plasma, with electron density and hole density both equal to n(x) and large compared with the background doping. The stored charge counts one carrier type:

Q = q ∫ n dx, taken from −W/2 to +W/2.

The electron and hole mobilities μₙ and μₚ are independent of density and field. Their sum is μ_Σ = μₙ + μₚ. The ohmic voltage across the plasma is V_dr. The two junction drops are held fixed when Q is varied, so they do not affect the position of the optimum.

The diode conducts for a fraction D of each period and is turned off f times per second. Each on-time is long enough for Q to reach its steady value. At turn-off the whole of Q passes through a source of constant voltage V_R, and the energy V_R Q is counted as loss, whether it is dissipated in the diode or in the switch. The charge of the depletion layer does not depend on Q and is left out. The loss to be minimised at fixed J is therefore

P = D J V_dr + f V_R Q. (1)

The ratio τ = Q/J is the charge-control lifetime. It includes recombination in the drift layer and in the emitters.

For a plasma of uniform density the results to be derived are

V_dr Q = J W²/μ_Σ, (2)

Q_opt = J W √[D/(μ_Σ f V_R)], (3)

τ_opt = Q_opt/J = W √[D/(μ_Σ f V_R)]. (4)

Equation (2) is a hyperbola in the plane of V_dr and Q. It contains the amount of charge but not the mechanism that sets it. Two uniform plasmas with the same J, W, μ_Σ and Q thus have the same V_dr, whether Q was lowered in the drift layer or at the emitters.

**2. First derivation: local transport and a stationary point**

In a uniform plasma there is no density gradient, so both carrier currents are pure drift in the field E:

Jₙ = q μₙ n E, Jₚ = q μₚ n E.

Their sum is J = q μ_Σ n E. Uniform density also gives q n = Q/W. The field is therefore

E = J/(q μ_Σ n) = J W/(μ_Σ Q).

It is the same at every x. Integration over the width W gives

V_dr = ∫ E dx = J W²/(μ_Σ Q),

which is equation (2). Inserting it into equation (1) leaves a function of Q alone:

P(Q) = D J² W²/(μ_Σ Q) + f V_R Q. (5)

The first term falls with Q and the second rises. The derivative is

dP/dQ = −D J² W²/(μ_Σ Q²) + f V_R.

It vanishes when

Q² = D J² W²/(μ_Σ f V_R).

The positive root is equation (3), and division by J gives equation (4). The second derivative, 2 D J² W²/(μ_Σ Q³), is positive for every Q > 0, so the stationary point is the minimum.

Substituting Q_opt into equation (5) makes the two terms equal. Their sum is

P_min = 2 J W √(D f V_R/μ_Σ). (6)

The drift voltage at the optimum follows from equations (2) and (3):

V_dr,opt = W √[f V_R/(μ_Σ D)]. (7)

Neither τ_opt nor V_dr,opt depends on J, whereas Q_opt and P_min are proportional to it.

The cost of missing the optimum follows by writing Q = z Q_opt. Equation (5) becomes

P/P_min = (z + 1/z)/2.

Twice the optimum charge and half the optimum charge both give a loss of 5/4 of the minimum.

**3. Second derivation: induced current, drag power and an inequality**

This route does not integrate a field to obtain the voltage, and it does not differentiate the loss. Its variable is the speed at which electrons and holes separate.

Treat the emitters as parallel planar electrodes a distance W apart, at constant voltage. By the Shockley–Ramo theorem, a charge q moving at speed v normal to the electrodes induces the terminal current q v/W. An electron and a hole drifting in opposite directions induce currents of the same sign. A pair with relative speed s thus contributes q s/W.

The plasma contains Q/q pairs per unit area. Let s̄ be the mean of s over these pairs. The terminal current density is

J = Q s̄/W. (8)

Hence τ = Q/J = W/s̄. The charge-control lifetime equals the time in which a pair moving at the mean relative speed separates by one layer width.

Next comes the power needed to keep the pairs moving. In a field E the relative speed is s = μ_Σ E, and the field does work on the pair at the rate

q E s = q s²/μ_Σ.

In steady drift this power is given up to the crystal. Summed over all pairs, the power per unit area is

P_drag = (Q/μ_Σ) ⟨s²⟩,

where the brackets denote the mean over pairs. The variance of s cannot be negative, so ⟨s²⟩ ≥ s̄². Equality holds when all pairs have the same relative speed, as they do in a uniform plasma. With equation (8),

P_drag ≥ Q s̄²/μ_Σ = J² W²/(μ_Σ Q). (9)

The electrical source supplies this power as J V_dr. Division by J gives

V_dr Q ≥ J W²/μ_Σ, (10)

with equality for the uniform plasma. This is equation (2) again, now as the lower edge of the accessible region.

To find the optimum for the uniform plasma, express both parts of the loss through s̄. The conduction part is D Q s̄²/μ_Σ = D J W s̄/μ_Σ. The turn-off part is f V_R Q = f V_R J W/s̄. Therefore

P = J W (D s̄/μ_Σ + f V_R/s̄).

Completing the square gives

P = 2 J W √(D f V_R/μ_Σ) + J W [√(D s̄/μ_Σ) − √(f V_R/s̄)]². (11)

The first term does not contain s̄, and the second cannot be negative. The minimum is reached when the bracket vanishes:

s̄_opt = √(μ_Σ f V_R/D).

Equation (8) then gives Q_opt = J W/s̄_opt, which is equation (3), and τ_opt = W/s̄_opt, which is equation (4). The first term of equation (11) reproduces equation (6).

**4. What each route assumes**

Both routes use the premises of section 1: a neutral plasma dense compared with the doping, constant mobilities, fixed junction drops, a steady charge before each turn-off, and a turn-off energy V_R Q.

The first route assumes in addition that the density is uniform. This removes diffusion from the currents and makes the field constant. It needs no relation between μₙ and μₚ.

The second route assumes planar electrodes at constant voltage, so that the Shockley–Ramo theorem takes the form used above. It also assumes that diffusion carries no net electrical current. A uniform plasma meets this condition for any two mobilities. A non-uniform plasma meets it when μₙ = μₚ, because the Einstein relation then gives equal diffusion coefficients and the two diffusion currents cancel. Inequality (10) holds under either condition.

Uniformity also restricts the emitters. In a uniform plasma holes carry the share μₚ/μ_Σ of the current at every x, including both ends. With no recombination in the drift layer this state is steady, and all recombination takes place in the emitters.  If recombination takes place in the drift layer instead, carriers must diffuse inwards to feed it, and the density has to sag. The next section works out this case.

**5. An electron-irradiated diode**

Consider a model silicon diode rated at 1200 V and switched at 10 kHz from a source of V_R = 600 V, with D = 0.5, J = 100 A/cm² and a temperature T = 300 K. The width W = 120 µm, the equal mobilities μₙ = μₚ = μ = 600 cm²/(V s) and the background doping of 5 × 10¹³ cm⁻³ are assumed. Irradiation is taken to set a spatially uniform lifetime τ in the drift layer. The emitters are taken as ideal: no electron current enters the p emitter, and no hole current enters the n emitter.

*The carrier profile.* Let D_a = μ kT/q be the common diffusion coefficient from the Einstein relation. The currents are

Jₙ = q μ n E + q D_a dn/dx, Jₚ = q μ n E − q D_a dn/dx.

Steady recombination requires dJₙ/dx = q n/τ and dJₚ/dx = −q n/τ. Subtracting the second from the first gives

D_a d²n/dx² = n/τ.

At x = +W/2 the hole current vanishes, so the drift and diffusion terms are equal and J = 2 q D_a dn/dx. The same argument at the other end gives the opposite slope. With the diffusion length L = √(D_a τ) and u = W/(2L), the solution is

n(x) = J L cosh(x/L)/(2 q D_a sinh u). (12)

Its integral gives Q = J L²/D_a = J τ. The lifetime of the drift layer is therefore also the charge-control lifetime.

*The drift voltage.* With equal mobilities the total current is J = 2 q μ n E. Integrating E with the profile (12) gives

V_dr = (2kT/q) sinh u · arctan(sinh u). (13)

The product of voltage and charge becomes

V_dr Q = K J W²/μ_Σ, K = sinh u · arctan(sinh u)/u². (14)

The factor K tends to 1 as u tends to 0, which recovers equation (2). At u = 1 it is 1.017, and the drift voltage there is 52.6 mV. The uniform optimum (7) calls for 1.20 V in this diode. An irradiated layer with ideal emitters reaches that voltage at a larger u, where the plasma sags.

*The optimum lifetime.* Since τ = W²/(4 D_a u²), equation (1) divided by J reads

P/J = D (2kT/q) sinh u · arctan(sinh u) + f V_R W²/(4 D_a u²).

Let τ₀ be the uniform value from equation (4), and let u₀ = W/[2√(D_a τ₀)]. Setting the derivative with respect to u to zero gives

u³ [cosh u · arctan(sinh u) + tanh u] = 2 u₀⁴. (15)

The left side rises steadily from zero, so there is one root. The derivative of P/J is negative below it and positive above it, so the root is the minimum. For small u the bracket tends to 2u, and equation (15) returns u = u₀.

Here u₀ = 4.82, and the root is u = 3.48. The corresponding lifetimes are τ₀ = 100 ns and τ = 192 ns. The table compares three cases. Voltages are in V, charges in C/cm² and losses in W/cm².

| Case | τ (ns) | Q | V_dr | D J V_dr | f V_R Q | P |
|---|---|---|---|---|---|---|
| Uniform plasma at its optimum | 100 | 1.00 × 10⁻⁵ | 1.20 | 60.0 | 60.0 | 120 |
| Irradiated layer at its optimum | 192 | 1.92 × 10⁻⁵ | 1.27 | 63.3 | 115 | 178 |
| Irradiated layer at τ₀ | 100 | 1.00 × 10⁻⁵ | 4.97 | 248 | 60.0 | 308 |

The last two rows belong to the same kind of diode with different irradiation. Shortening its lifetime to τ₀ halves neither loss at constant cost to the other: it lowers the turn-off part but raises the conduction part by more. The irradiated layer therefore needs a lifetime longer than τ₀ by the factor 1.92.

The first row remains a lower bound for the other two. By inequality (10), a sagging plasma has at least the drift voltage of a uniform plasma with the same charge, and the uniform plasma has at least the loss P_min of equation (6).

Two premises can be checked with these numbers. The lowest density in the three cases occurs at the centre of the layer in the last row. It is 4.05 × 10¹⁴ cm⁻³, more than five times the assumed doping. The on-time D/f is 50.0 µs, more than 100 times the longest lifetime in the table.

For this model diode, equation (4) gives the optimum charge-control lifetime if the emitters keep the plasma uniform. If irradiation of the drift layer sets the charge and the emitters are ideal, equation (15) gives the optimum instead.